# Polarization charge and surface-donor electron supply at an AlGaN/GaN interface

## Question

An Al\(_x\)Ga\(_{1-x}\)N barrier with \(x=0.34\) and thickness \(t\) is grown on thick, relaxed, metal-face GaN. The barrier takes over the in-plane lattice constant of GaN. Both layers are undoped. The bare surface of the barrier carries a dense level of donors, neutral when filled, at \(E_D=1.65\) eV below the barrier's conduction-band edge.

Use these rough typical values:

- lattice constants: 3.1890 Å (GaN), 3.16282 Å (free barrier);
- barrier elastic constants: \(C_{13}=104.7\) GPa, \(C_{33}=394.1\) GPa;
- barrier piezoelectric constants: \(e_{31}=-0.5274\) C/m², \(e_{33}=0.9782\) C/m²;
- spontaneous polarization along [0001]: \(-2.900\) µC/cm² (GaN), \(-4.668\) µC/cm² (barrier);
- band gaps: 3.420 eV (GaN), 4.117 eV (barrier), with 70 percent of the difference in the conduction band;
- relative permittivity 10.3 in both layers; electron mass 0.20 free-electron masses.

The direction [0001] points out of the surface. The electric field is taken to vanish deep in the GaN.

**(a)** Find the strain normal to the layer and the piezoelectric polarization of the barrier.

**(b)** Find the sign and size of the interface sheet charge \(\sigma\).

**(c)** Relate the barrier field to \(\sigma\) and the areal electron density \(n\) at the interface. State what zero field deep in GaN demands of the surface.

**(d)** At zero temperature, with the Fermi level of an occupied electron gas placed at the GaN band edge, find the thickness at which electrons first appear.

**(e)** Derive \(n(t)\), confirm it by minimizing the energy, and discuss its limits.

**(f)** The Fermi level of a real electron gas lies an energy \(\varphi\) above the GaN band edge at the interface. How does this change the onset and the density? For \(t=20\) nm at 300 K take \(\varphi=0.446\) eV.

**(g)** Assess the neglected effects and compare the model with real transistors.

## Model answers

### (a) Strain and piezoelectric polarization

The in-plane strain is measured from the free barrier:

\[
s=\frac{a_{\rm GaN}-a_{\rm b}}{a_{\rm b}}
=\frac{3.1890-3.16282}{3.16282}\approx 0.00828 .
\]

It is positive, so the barrier is stretched. The surface is free to move along the normal, and the normal strain \(s_z\) therefore minimizes the elastic energy density at fixed \(s\),

\[
u=(C_{11}+C_{12})s^2+2C_{13}\,s\,s_z+\tfrac12C_{33}s_z^2 .
\]

Setting \(\partial u/\partial s_z=2C_{13}s+C_{33}s_z=0\) gives

\[
s_z=-2s\,\frac{C_{13}}{C_{33}}
=-2(0.00828)\frac{104.7}{394.1}\approx-0.00440 .
\]

This is linear elasticity at zero normal stress. It neglects the extra normal strain \(e_{33}F/C_{33}\) that a field \(F\) along [0001] produces in the barrier. At the full field found in (d) this is about \(+0.0008\), roughly a fifth of \(s_z\), and including it would raise the onset thickness by about 0.09 nm. In a 20 nm barrier at equilibrium the field is much lower, and the correction lowers the electron density by only about \(0.1\times10^{12}\) cm⁻². Two equal in-plane strains and one normal strain contribute to the polarization:

\[
P_{\rm pz}=2e_{31}s+e_{33}s_z
=2s\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right).
\]

The two terms are \(-0.00873\) and \(-0.00430\) C/m². Since 1 C/m² is 100 µC/cm², \(P_{\rm pz}=-1.303\) µC/cm². It has the same sign as the spontaneous polarization and adds to it.

### (b) Interface charge

Let \(\xi\) increase along [0001], from GaN through the barrier to the surface. The bound charge density is \(-dP/d\xi\). Integrating across the interface gives

\[
\sigma=-(P_{\rm b}-P_{\rm GaN})=P_{\rm GaN}-P_{\rm b},
\]

where \(P_{\rm b}\) includes the piezoelectric part. Hence

\[
\sigma=-2.900-(-4.668-1.303)=+3.071\ \mu{\rm C/cm^2}.
\]

Division by the elementary charge gives \(\sigma/e=19.17\times10^{12}\) cm⁻². The spontaneous difference supplies 1.768 µC/cm² and the strain 1.303 µC/cm². The positive charge attracts electrons, but it does not supply them: it is bound charge, and the electrons must come from somewhere else.

### (c) Field and charge balance

Apply Gauss's law to a box whose lower face lies deep in GaN, where the field is zero, and whose upper face lies in the barrier. The box contains \(\sigma-en\). With \(F\) the field component along [0001] and \(\epsilon\) the absolute permittivity,

\[
\epsilon F=\sigma-en .
\]

The undoped barrier contains no other charge, so \(F\) is uniform there. For \(en<\sigma\) it points to the surface. The force on an electron is \(-eF\), and force is minus the gradient of energy, so the band edge obeys \(dE_c/d\xi=+eF\). It rises by \(eFt\) from the interface to the surface.

The assumption about GaN also fixes the charge at the surface. The bound charge there is \(P_{\rm b}=-5.971\) µC/cm², which equals \(-\sigma-2.900\) µC/cm². With no field outside the crystal, the net surface charge must be \(-(\sigma-en)\), to cancel the contents of the box. Ionized donors contribute \(+en\). With the polarization values given, a further fixed charge of \(+2.900\) µC/cm² is therefore needed, and an opposite charge must compensate the far face of the GaN. This number depends on the reference structure from which spontaneous polarization is measured: adding the same constant to the polarization of both layers changes it, but leaves \(\sigma\) unchanged. The model takes this compensation as present and independent of \(t\).

### (d) Onset

The conduction-band step is

\[
\Delta E_c=0.70(4.117-3.420)=0.488\ {\rm eV}.
\]

Suppose first that \(n=0\). The donors are filled and neutral, and the field has its full value

\[
F_0=\frac{\sigma}{\epsilon}=3.368\ {\rm MV/cm}=0.3368\ {\rm V/nm}.
\]

Measure energy from the GaN band edge at the interface. The barrier edge is at \(\Delta E_c\) on the barrier side of the interface and at \(\Delta E_c+eF_0t\) at the surface. The donor level is at

\[
\Delta E_c+eF_0t-E_D .
\]

In a thin barrier this is negative. Moving an electron from a donor into GaN then costs energy, and the donors stay filled. The level rises linearly with thickness and reaches the GaN band edge when \(eF_0t=E_D-\Delta E_c\). The onset is therefore

\[
t_c=\frac{\epsilon(E_D-\Delta E_c)}{e\sigma}
=\frac{1.162\ {\rm eV}}{0.3368\ {\rm eV/nm}}
\approx3.45\ {\rm nm},
\]

with the energies in joules in the first expression. The result is close to 3.5 nm for this set of constants. A deeper donor raises it; a larger sheet charge or a larger band step lowers it.

### (e) Density against thickness

Above onset, donors give electrons to the interface. Each transfer reduces the field and lowers the donor level relative to GaN. Transfer stops when the two levels coincide again:

\[
E_D=\Delta E_c+eFt=\Delta E_c+\frac{et(\sigma-en)}{\epsilon}.
\]

Solve first for \(\sigma-en\), then divide by \(e\):

\[
\sigma-en=\frac{\epsilon(E_D-\Delta E_c)}{et}
=\sigma\frac{t_c}{t},
\qquad
n=\frac{\sigma}{e}\left(1-\frac{t_c}{t}\right),\quad t>t_c .
\]

For \(t\le t_c\), \(n=0\).

For the energy argument, add the field energy per area, \(\epsilon F^2t/2\), to the cost of moving \(n\) electrons from donors to GaN at zero field:

\[
U(n)=\frac{t(\sigma-en)^2}{2\epsilon}+n(E_D-\Delta E_c),\qquad n\ge0 .
\]

Its derivatives are

\[
U'(n)=E_D-\Delta E_c-\frac{et(\sigma-en)}{\epsilon},
\qquad U''(n)=\frac{e^2t}{\epsilon}>0 .
\]

The function is convex, so it has one minimum. If \(t\le t_c\), then \(U'(0)\ge0\) and the minimum is at the boundary \(n=0\). If \(t>t_c\), it lies where \(U'=0\), which is the level condition above. The energy argument thus gives both branches.

The density in units of \(10^{12}\) cm⁻² is:

| \(t\) (nm) | 3 | 4 | 5 | 10 | 20 | 30 |
|---|---|---|---|---|---|---|
| \(n\) | 0 | 2.63 | 5.94 | 12.55 | 15.86 | 16.96 |

Just above onset the slope is \(\sigma/(et_c)\), about \(5.6\times10^{12}\) cm⁻² per nm. At \(2t_c\) the density is half of \(\sigma/e\). For \(t\gg t_c\) it approaches \(\sigma/e\), with a deficit proportional to \(1/t\). The potential drop across the barrier stays at 1.162 V above onset, so the field falls as \(1/t\), to 0.581 MV/cm at 20 nm.

The donors must be numerous enough. If their areal density \(N_D\) is below \(\sigma/e\), the formula holds until \(n=N_D\), that is, up to \(t=t_c/(1-eN_D/\sigma)\). Just beyond this thickness all donors are empty, \(n\) stays at \(N_D\), and the surface band edge rises again. This plateau ends when the surface valence band reaches the Fermi level and begins to supply electrons.

Without donors, the surface valence band could supply the electrons. Its edge lies 4.117 eV below the barrier conduction edge, so it reaches the GaN band edge when \(eF_0t=4.117-0.488=3.629\) eV, at \(t=10.8\) nm. The donors ionize well before that.

### (f) Fermi energy of the electron gas

The GaN edge at the interface now lies \(\varphi\) below the Fermi level, and the barrier side lies at \(\Delta E_c-\varphi\). If penetration of electrons into the barrier is neglected, the condition at the surface becomes

\[
E_D=\Delta E_c-\varphi+eFt,
\qquad
t=\frac{\epsilon(E_D-\Delta E_c+\varphi)}{e(\sigma-en)} .
\]

**Near onset at zero temperature.** Let the gas occupy one subband of width \(\ell\). Its confinement energy is of order \(\hbar^2/(m\ell^2)\) and its electrostatic energy of order \(e^2n\ell/\epsilon\). Balancing them gives

\[
\ell\sim\left(\frac{\epsilon\hbar^2}{me^2n}\right)^{1/3},
\qquad
\frac{\hbar^2}{m\ell^2}\propto n^{2/3}.
\]

The energy of filling the subband, \(\pi\hbar^2n/m\), is proportional to \(n\) and becomes smaller than this as \(n\to0\). Hence, in this treatment without exchange, \(\varphi\propto n^{2/3}\to0\), and the onset stays at \(t_c\). To first order in small quantities,

\[
\frac{t-t_c}{t_c}\approx\frac{\varphi}{E_D-\Delta E_c}+\frac{en}{\sigma}.
\]

The first term dominates at small \(n\), so \(n\propto(t-t_c)^{3/2}\): the rise starts with zero slope instead of a kink.

A self-consistent Schrödinger–Poisson calculation with the finite band step supports the scaling of \(\varphi\). At 0.5 K, \(\varphi\) grows with exponent 0.669 between densities of \(0.01\) and \(0.08\times10^{12}\) cm⁻². In this range the term \(en/\sigma\) is still a sixth to a third of the \(\varphi\) term, so \(n\) rises with an effective power of \(t-t_c\) of only about 1.3 to 1.4; the power 3/2 is the limit as \(n\to0\). The lower density requires \(t=3.46\) nm. A density of \(1\times10^{12}\) cm⁻² requires 3.89 nm, where the simple law gives \(3.451/(1-1/19.17)=3.64\) nm.

**At 300 K near onset.** There is no sharp threshold, because some donors are ionized thermally. Take \(N_D=50\times10^{12}\) cm⁻² and two spin states for a filled donor. Then \(n=N_D/[1+2\exp(\delta/k_BT)]\), where \(\delta\) is the height of the Fermi level above the donor level. For \(n=1\times10^{12}\) cm⁻²,

\[
\delta=k_BT\ln\frac{N_D/n-1}{2}
=0.0259\ln(24.5)\approx0.083\ {\rm eV}.
\]

The required surface barrier falls by \(\delta\). At a field of \(3.368(1-1/19.17)=3.19\) MV/cm this saves 0.26 nm. The full calculation gives 3.51 nm, which is nearly 0.4 nm less than at 0.5 K; the remaining 0.1 nm comes from the thermal change of the electron gas itself. The closeness of 3.51 nm to \(t_c\) is a partial cancellation of opposite corrections at this density.

**At 20 nm and 300 K.** Solving the surface condition for the density gives

\[
n=\frac{\sigma}{e}-\frac{\epsilon(E_D-\Delta E_c+\varphi)}{e^2t}.
\]

The field is now \((1.162+0.446)/20=0.0804\) V/nm, so

\[
n=19.17\left(1-\frac{0.0804}{0.3368}\right)\times10^{12}
\approx14.6\times10^{12}\ {\rm cm^{-2}} .
\]

The self-consistent value, with penetration and donor occupation included, is \(14.63\times10^{12}\) cm⁻². It is 7.7 percent below the simple law. About 84 percent of the electrons are in the lowest subband. Its edge lies about 0.15 eV, nearly six times \(k_BT\), below the Fermi level, so most of the gas is degenerate. Temperature matters little: at 0.5 K the same density needs 20.12 nm.

### (g) Neglected effects and real transistors

**Exchange.** The calculation in (f) omits exchange and correlation. For an ideal two-dimensional gas with \(k_F=\sqrt{2\pi n}\), first-order exchange at the Fermi wavevector lowers the energy by

\[
\frac{e^2}{2\epsilon}\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\frac{1}{|\mathbf k-\mathbf k_F|}
=\frac{e^2}{8\pi^2\epsilon}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta
=\frac{e^2k_F}{2\pi^2\epsilon}.
\]

Here the disk is described in polar coordinates centred on a point of its rim. The result is 0.085 eV at the 20 nm density. At fixed thickness, and with the rest of \(\varphi\) held fixed, this would raise \(n\) by about \(0.24\times10^{12}\) cm⁻². That is an upper estimate, because it treats the gas as a sheet of zero thickness. The finite width of the lowest subband reduces the exchange energy to about 0.05 eV and the rise in \(n\) to between 0.1 and \(0.15\times10^{12}\) cm⁻². Exchange thus offsets only a small part of the reduction found in (f). The exchange energy varies as \(n^{1/2}\), so at low density it falls more slowly than \(\varphi\propto n^{2/3}\). At \(0.01\times10^{12}\) cm⁻² both are a few meV. The \((t-t_c)^{3/2}\) law in (f) therefore belongs to the model without exchange and does not describe a real gas in the limit \(n\to0\).

**Polarization and strain.** With all else fixed, a sheet charge 10 percent lower moves the onset to 3.83 nm, and one 10 percent higher moves it to 3.14 nm. If 10 percent of the strain relaxes, the simple density at 20 nm falls from 15.86 to \(15.05\times10^{12}\) cm⁻². The barrier gap used here is that of the unstrained alloy, but strain also shifts the band edges. With \(E_D\) fixed, each 0.05 eV taken from the conduction-band step would raise the onset by \(0.05/0.3368\approx0.15\) nm.

**Tunnelling.** An electron leaving a donor meets a barrier that falls linearly from \(E_D\) to \(\Delta E_c\). The exponent in the tunnelling probability is

\[
2\int_0^t\frac{\sqrt{2m(E_D-eFz)}}{\hbar}\,dz,
\qquad eFt=E_D-\Delta E_c .
\]

With the equilibrium field of the simple law it is 16.1 at onset and 93.5 at 20 nm, giving factors of about \(10^{-7}\) and \(10^{-41}\). Including \(\varphi=0.446\) eV lowers the exponent at 20 nm to 80.2 and gives a factor of about \(10^{-35}\), which is still negligible. If a 20 nm barrier started with \(n=0\), its much larger field would let electrons tunnel through a triangle only about \(1.65/0.3368\approx5\) nm wide into the barrier's conduction band. This route closes as the field falls, so direct tunnelling cannot bring the thicker structure to its equilibrium density in any practical time. The equilibrium density then presupposes another path, such as exchange of charge during hot growth.

**Breakdown.** The field of 3.4 MV/cm below onset is comparable with rough breakdown fields of nitrides, a few MV/cm. In equilibrium, however, an electron gains at most about 1.2 eV across the barrier in the simple model, and about 1.6 eV in the 20 nm example of (f). Both are less than the 4.1 eV gap, so it cannot create an electron–hole pair there. An applied voltage removes this protection.

**Real devices.** AlGaN/GaN power and microwave transistors often have barriers of roughly 20 nm and electron densities around \(10^{13}\) cm⁻². The 20 nm example is in this regime, though its aluminium fraction is somewhat above the common range of roughly 0.2 to 0.3. Real surfaces may have a spread of levels, and gates, caps and passivation change their charge. The assumption of one fixed donor depth is then broken. Each 0.1 eV added to the surface barrier moves the onset by \(0.1/0.3368\approx0.30\) nm. At 20 nm, with \(\varphi\) held fixed, it removes about \(0.3\times10^{12}\) cm⁻². Charge in a doped or compensated buffer also breaks the zero-field condition and can shift the onset itself. The value of 3.45 nm therefore belongs to the stated surface, strain and material constants, and is not a design limit for every AlGaN/GaN wafer.

## Values computed for the example and the checks

```
Al fraction: 0.34 (1)
GaN lattice constant: 3.1890 angstrom
barrier lattice constant: 3.1628 angstrom
in-plane strain: 0.8277 percent
normal strain: -0.4398 percent
barrier C13: 104.7 GPa
barrier C33: 394.1 GPa
barrier e31: -0.5274 C/m2
barrier e33: 0.9782 C/m2
GaN spontaneous polarization: -2.900 uC/cm2
barrier spontaneous polarization: -4.668 uC/cm2
piezoelectric polarization: -1.303 uC/cm2
interface sheet charge: 3.071 uC/cm2
sheet charge / e: 19.17 1e12 cm-2
relative permittivity: 10.3 (1)
GaN band gap: 3.420 eV
barrier band gap: 4.117 eV
conduction-band step: 0.488 eV
surface donor depth: 1.65 eV
donor depth minus band step: 1.162 eV
onset thickness: 3.451 nm
barrier field below onset: 3.368 MV/cm
simple density at 3 nm: 0.00 1e12 cm-2
simple density at 4 nm: 2.63 1e12 cm-2
simple density at 5 nm: 5.94 1e12 cm-2
simple density at 7 nm: 9.72 1e12 cm-2
simple density at 10 nm: 12.55 1e12 cm-2
simple density at 20 nm: 15.86 1e12 cm-2
simple density at 30 nm: 16.96 1e12 cm-2
simple barrier field at 20 nm: 0.581 MV/cm
no-donor valence-band thickness: 10.78 nm
electron mass: 0.20 free-electron masses
assumed surface donor density: 50.0 1e12 cm-2
cold-run temperature: 0.5 K
low-density Fermi-energy exponent: 0.669 (1)
cold thickness for 0.01e12 cm-2: 3.462 nm
cold thickness for 1e12 cm-2: 3.888 nm
300 K thickness for 1e12 cm-2: 3.513 nm
20 nm, 300 K self-consistent density: 14.63 1e12 cm-2
its change from simple law: -7.7 percent
its Fermi energy above GaN edge: 0.446 eV
cold thickness at that density: 20.12 nm
2D exchange energy size: 0.085 eV
exchange density-shift size: 0.24 1e12 cm-2
20 nm density, 10% strain relaxed: 15.05 1e12 cm-2
onset if sigma is 10% lower: 3.83 nm
onset if sigma is 10% higher: 3.14 nm
WKB exponent at onset: 16.1 (1)
WKB exponent at 20 nm: 93.5 (1)
```
